# How negative ions shift ionization in a capacitive discharge: a program that tests the result

```python
"""
Result under test: at fixed radio-frequency current, negative ions deplete the
electrons of a capacitive discharge. The core drift field then grows as
m*nu*J/(e^2*n_e), and the reversed electron-density gradient makes the ambipolar
force heat electrons at the collapsing, not at the expanding, sheath edge.
Symbols: alpha = negative-ion/electron density ratio in the core, J = current
density (A/m^2, positive along +x), nu = electron collision frequency,
n_e = electron density, T = electron temperature (eV), E = field (V/m).
Method: electron particle-in-cell simulation, Gauss-law field, isotropic Monte
Carlo collisions, imposed static ions. The same collision rules serve all cases.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

e, m, eps0 = const.e, const.m_e, const.epsilon_0
frequency = 13.56e6
omega = 2 * np.pi * frequency
period = 1 / frequency
gap, cells = 0.020, 100
dx = gap / cells
n_center = 3.0e15            # positive-ion density at the midplane, m^-3
core_start, core_width = 6.0e-3, 0.8e-3
nu = 1.5e9                   # total collision frequency, s^-1
excite_eV, ionize_eV = 12.0, 16.0
excite_part, ionize_part = 0.2, 0.1   # shares of collisions above threshold
pressure, gas_temperature = 50.0, 300.0
gas_density = pressure / (const.k * gas_temperature)
steps, bins, stride = 400, 20, 4
settle, average = 4, 7       # periods discarded and periods averaged
dt = period / steps
phase = (np.arange(bins) + 0.5) * 2 * np.pi / bins


def ion_profiles(alpha):
    x = np.linspace(0, gap, cells + 1)
    positive = n_center * (0.2 + 0.8 * np.sin(np.pi * x / gap))
    core = 0.5 * (np.tanh((x - core_start) / core_width)
                  - np.tanh((x - gap + core_start) / core_width))
    return x, positive * (1 - alpha / (1 + alpha) * core)


def simulate(alpha, J0, particles, seed):
    """Phase-resolved moments of the electrons and the field they feel."""
    rng = np.random.default_rng(seed)
    nodes, net = ion_profiles(alpha)
    ions = net * dx
    ions[0] *= 0.5
    ions[-1] *= 0.5
    cumulative = np.concatenate(([0], np.cumsum(0.5 * (net[1:] + net[:-1]) * dx)))
    weight = cumulative[-1] / particles
    x = np.interp((np.arange(particles) + rng.random(particles)) / particles
                  * cumulative[-1], cumulative, nodes)
    x = np.clip(x, 1e-9, gap - 1e-9)
    thermal = np.sqrt(2.5 * e / m)
    vx = thermal * rng.standard_normal(particles)
    vperp2 = 2 * thermal**2 * rng.exponential(size=particles)
    density, flux, momentum, hot, field_map = np.zeros((5, bins, cells))
    energy = np.zeros(settle + average)
    absorbed_left = 0
    for step in range((settle + average) * steps):
        scaled = x / dx
        i = scaled.astype(np.int64)
        np.minimum(i, cells - 1, out=i)
        w = scaled - i
        right = np.bincount(i, w, minlength=cells)
        count = np.zeros(cells + 1)
        count[:-1] = np.bincount(i, minlength=cells) - right
        count[1:] += right
        # electrode charge: external current minus absorbed electrons
        sigma = J0 / omega * np.sin(omega * step * dt) - e * weight * absorbed_left
        total = sigma + e * np.cumsum(ions - weight * count)
        face = total[:-1] / eps0
        field = np.empty(cells + 1)
        field[0], field[-1] = sigma / eps0, total[-1] / eps0
        field[1:-1] = 0.5 * (face[1:] + face[:-1])
        # short-wavelength particle noise is filtered from the field
        field[1:-1] = 0.25 * field[:-2] + 0.5 * field[1:-1] + 0.25 * field[2:]
        vx -= e / m * dt * (field[i] + w * np.diff(field)[i])
        x += vx * dt
        outside = (x <= 0) | (x >= gap)
        if outside.any():
            absorbed_left += np.count_nonzero(x <= 0)
            keep = ~outside
            x, vx, vperp2 = x[keep], vx[keep], vperp2[keep]
        if step % stride == 0:
            now = step // steps
            eps = 0.5 * m / e * (vx**2 + vperp2)
            energy[now] += eps.mean() * stride / steps
            if now >= settle:
                b = (step % steps) * bins // steps
                i = np.minimum((x / dx).astype(np.int64), cells - 1)
                density[b] += np.bincount(i, minlength=cells)
                flux[b] += np.bincount(i, vx, minlength=cells)
                momentum[b] += np.bincount(i, vx**2, minlength=cells)
                hot[b] += np.bincount(i[eps > ionize_eV], minlength=cells)
                field_map[b] += 0.5 * (field[1:] + field[:-1])
        # probability nu*dt makes the mean drag of this time stepping equal nu
        hit = np.flatnonzero(rng.random(x.size, dtype=np.float32) < nu * dt)
        v2 = vx[hit]**2 + vperp2[hit]
        eps = 0.5 * m / e * v2
        r = rng.random(hit.size)
        loss = np.where((eps > ionize_eV) & (r < ionize_part), ionize_eV, 0.0)
        excited = ((eps > excite_eV) & (r >= ionize_part)
                   & (r < ionize_part + excite_part))
        loss[excited] = excite_eV
        v2 = np.maximum(v2 - 2 * e / m * loss, 0)
        new_vx = (2 * rng.random(hit.size) - 1) * np.sqrt(v2)
        vx[hit] = new_vx
        vperp2[hit] = v2 - new_vx**2
    samples = average * steps / bins / stride

    def fold(a, parity):     # mirror symmetry combined with half a period
        return 0.5 * (a + parity * np.roll(a[:, ::-1], bins // 2, axis=0))
    scale = weight / dx / samples
    return dict(n=fold(density, 1) * scale, flux=fold(flux, -1) * scale,
                mom=fold(momentum, 1) * scale,
                iz=fold(hot, 1) * scale * nu * ionize_part,
                E=fold(field_map, -1) / samples, energy=energy)


core, flank = slice(40, 60), slice(25, 35)      # 8-12 mm and 5-7 mm
collapse, expand = np.cos(phase) > 0.7, np.cos(phase) < -0.7


def analyse(data, alpha, J0):
    n = np.maximum(data["n"], 1e8)
    u = data["flux"] / n
    T = m / e * (data["mom"] / n - u**2)

    def ddx(a):
        return np.gradient(a, dx, axis=1)
    dflux_dt = (np.roll(data["flux"], -1, 0) - np.roll(data["flux"], 1, 0)) \
        / (2 * period / bins)
    drift = -m * nu * u / e
    ambipolar = -T * ddx(np.log(n))
    rest = -ddx(T) - m / (e * n) * (dflux_dt + ddx(data["flux"] * u))
    formula = drift + ambipolar + rest
    out = {}
    for name, zone in (("core", core), ("flank", flank)):
        seen, said = data["E"][:, zone].mean(1), formula[:, zone].mean(1)
        out["err_" + name] = np.sqrt(np.mean((seen - said)**2) / np.mean(seen**2))
    out["E_core"] = 2 * np.mean(data["E"][:, core].mean(1) * np.cos(phase))
    _, net = ion_profiles(alpha)
    out["n_core"] = net[cells // 2]
    out["E_drift"] = m * nu * J0 / e**2 * np.mean(1 / net[40:61])
    out["J_core"] = 2 * np.mean(-e * data["flux"][:, core].mean(1) * np.cos(phase))
    out["T_core"] = T[:, core].mean()
    power_drift = (-u * drift)[:, flank].mean(1) * 1e-9
    power_amb = (-u * ambipolar)[:, flank].mean(1) * 1e-9
    out["drift_power"] = power_drift[collapse].mean()
    out["amb_col"] = power_amb[collapse].mean()
    out["amb_exp"] = power_amb[expand].mean()
    out["amb_mean"] = power_amb.mean()
    out["E_amb"] = ambipolar[collapse][:, flank].mean()
    iz = data["iz"]
    left = iz[:, :50].sum()
    shrinking = np.cos(phase) > 0
    out["core_share"] = iz[:, 35:50].sum() / left
    out["col_share"] = iz[shrinking, :35].sum() / left
    out["exp_share"] = iz[~shrinking, :35].sum() / left
    out["exp_half"] = iz[~shrinking, :50].sum() / left
    out["iz_volume"] = iz[:, core].mean()
    out["iz_core"] = iz[:, core].sum() / n[:, core].sum()
    out["iz_mean"] = iz.sum() / n.sum()
    out["volt"] = np.abs(data["E"].sum(1) * dx).max()
    late = data["energy"][settle:]
    out["settled"] = abs(late[:3].mean() / late[-3:].mean() - 1)
    return out


alpha_neg = 7.0
cases = [("A", 0.0, 20.0, 30000), ("B", alpha_neg, 20.0, 20000),
         ("C", alpha_neg, 10.0, 20000)]
res = {name: analyse(simulate(a, J, count, 11 + k), a, J)
       for k, (name, a, J, count) in enumerate(cases)}
A, B, C = res["A"], res["B"], res["C"]

# attachment balanced by ion-ion recombination, integrated from zero
k_rec = 5e-13
nu_att = alpha_neg * k_rec * n_center
renewal = 1 / (nu_att + k_rec * n_center)
balance = solve_ivp(lambda t, y: nu_att * (1 - y) - k_rec * n_center * y,
                    (0, 20 * renewal), [0.0], rtol=1e-8, atol=1e-10)
alpha_ode = balance.y[0, -1] / (1 - balance.y[0, -1])

print(f"Frequency {frequency/1e6:.2f} MHz, gap {gap*1e3:.0f} mm")
print(f"Pressure {pressure:.0f} Pa = {pressure/const.torr:.3f} Torr, "
      f"gas {gas_temperature:.0f} K")
print(f"Positive ions at midplane {n_center:.2e} m^-3")
print(f"Collision frequency {nu:.2e} s^-1, nu/omega {nu/omega:.1f}")
print(f"Thresholds: excitation {excite_eV:.0f} eV, ionization {ionize_eV:.0f} eV")
print(f"Collision shares above threshold: {excite_part:.1f}, {ionize_part:.1f}")
print(f"alpha from time integration {alpha_ode:.3f}")
print(f"Recombination coefficient {k_rec:.1e} m^3/s")
print(f"Attachment frequency implied {nu_att:.2e} s^-1")
print(f"Negative-ion relaxation time {renewal/period:.0f} RF periods")
print("Zones: core 8-12 mm, flank 5-7 mm from left electrode")
for name, a, J, count in cases:
    r = res[name]
    print(f"Case {name}: alpha {a:.0f}, current amplitude {J:.0f} A/m^2")
    print(f" core n_e {r['n_core']:.2e} m^-3, T {r['T_core']:.2f} eV")
    print(f" core field: simulated {r['E_core']:.0f}, drift {r['E_drift']:.0f} V/m")
    print(f" core conduction current {r['J_core']:.2f} A/m^2")
    print(f" momentum-balance error: core {100*r['err_core']:.1f} %, "
          f"flank {100*r['err_flank']:.1f} %")
    print(f" flank ambipolar field at collapse {r['E_amb']:.0f} V/m")
    print(f" flank drift power at collapse {r['drift_power']:.4f} eV/ns")
    print(f" flank ambipolar power: collapse {r['amb_col']:.4f}, "
          f"expansion {r['amb_exp']:.4f}, mean {r['amb_mean']:.4f} eV/ns")
    print(f" ionization shares: core(7-13 mm) {r['core_share']:.3f}, edge "
          f"collapse {r['col_share']:.3f}, edge expansion {r['exp_share']:.3f}")
    print(f" share while nearer sheath expands {r['exp_half']:.3f}")
    print(f" ionization/electron: core {r['iz_core']:.2e}, "
          f"gap mean {r['iz_mean']:.2e} s^-1")
    print(f" core ionization per volume {r['iz_volume']:.2e} m^-3 s^-1")
    print(f" peak gap voltage {r['volt']:.0f} V")
print(f"Core field ratio B/A {B['E_core']/A['E_core']:.2f}")
print(f"Reduced core field, B {B['E_core']/gas_density*1e21:.0f} Td")
print(f"Displacement/total current, B core {eps0*omega*B['E_core']/20.0:.3f}")
swing = e * B["E_core"] / (19 * const.atomic_mass * omega**2)
print(f"RF swing of a 19 u negative ion, B {swing*1e6:.2f} um")
print(f"Core ionizations per electron and period: B {B['iz_core']*period:.3f}, "
      f"C {C['iz_core']*period:.4f}")
print(f"Core ionization/attachment frequency: B {B['iz_core']/nu_att:.1f}, "
      f"C {C['iz_core']/nu_att:.1f}")
print(f"Secondary electrons (yield 0.1), ionizations per ion without sheath multiplication: "
      f"A {0.1*A['volt']/ionize_eV:.2f}, B {0.1*B['volt']/ionize_eV:.2f}")

assert abs(alpha_ode / alpha_neg - 1) < 1e-3
for name, a, J, count in cases:
    r = res[name]
    assert r["settled"] < 0.10, "periodic state not reached"
    # finite particle number leaves sampling noise in gradients and fields
    assert r["err_core"] < 0.15 and r["err_flank"] < 0.15
    assert abs(r["J_core"] / J - 1) < 0.05
# the drift formula omits temperature gradients, hence these tolerances
assert abs(B["E_core"] / B["E_drift"] - 1) < 0.15
assert abs(B["E_core"] / A["E_core"] / (1 + alpha_neg) - 1) < 0.30
# ambipolar power changes sign with the density gradient; its cycle mean is not
# resolved, even in sign, as positions and velocities are sampled half a step apart
assert A["amb_col"] < 0 < A["amb_exp"]
assert B["amb_exp"] < 0 < B["amb_col"]
assert abs(B["amb_mean"]) < 0.3 * B["amb_col"]
# ionization: bulk rate rises in spite of fewer electrons, and phase reverses
assert B["iz_volume"] > A["iz_volume"]
assert B["iz_core"] / B["iz_mean"] > A["iz_core"] / A["iz_mean"]
assert A["exp_share"] > A["col_share"] and B["col_share"] > B["exp_share"]
assert A["exp_half"] > 0.5 > B["exp_half"]
assert C["exp_half"] < 0.5
print("verified")
```

Printed output:

```
Frequency 13.56 MHz, gap 20 mm
Pressure 50 Pa = 0.375 Torr, gas 300 K
Positive ions at midplane 3.00e+15 m^-3
Collision frequency 1.50e+09 s^-1, nu/omega 17.6
Thresholds: excitation 12 eV, ionization 16 eV
Collision shares above threshold: 0.2, 0.1
alpha from time integration 7.000
Recombination coefficient 5.0e-13 m^3/s
Attachment frequency implied 1.05e+04 s^-1
Negative-ion relaxation time 1130 RF periods
Zones: core 8-12 mm, flank 5-7 mm from left electrode
Case A: alpha 0, current amplitude 20 A/m^2
 core n_e 3.00e+15 m^-3, T 2.39 eV
 core field: simulated 357, drift 360 V/m
 core conduction current 20.01 A/m^2
 momentum-balance error: core 4.0 %, flank 5.6 %
 flank ambipolar field at collapse -215 V/m
 flank drift power at collapse 0.0182 eV/ns
 flank ambipolar power: collapse -0.0098, expansion 0.0089, mean -0.0006 eV/ns
 ionization shares: core(7-13 mm) 0.405, edge collapse 0.101, edge expansion 0.494
 share while nearer sheath expands 0.786
 ionization/electron: core 8.01e+03, gap mean 1.01e+04 s^-1
 core ionization per volume 2.37e+19 m^-3 s^-1
 peak gap voltage 109 V
Case B: alpha 7, current amplitude 20 A/m^2
 core n_e 3.75e+14 m^-3, T 3.71 eV
 core field: simulated 2969, drift 2849 V/m
 core conduction current 19.48 A/m^2
 momentum-balance error: core 2.1 %, flank 2.2 %
 flank ambipolar field at collapse 2153 V/m
 flank drift power at collapse 0.0621 eV/ns
 flank ambipolar power: collapse 0.1844, expansion -0.1531, mean -0.0018 eV/ns
 ionization shares: core(7-13 mm) 0.319, edge collapse 0.649, edge expansion 0.032
 share while nearer sheath expands 0.062
 ionization/electron: core 1.45e+06, gap mean 6.53e+05 s^-1
 core ionization per volume 5.48e+20 m^-3 s^-1
 peak gap voltage 117 V
Case C: alpha 7, current amplitude 10 A/m^2
 core n_e 3.75e+14 m^-3, T 2.97 eV
 core field: simulated 1479, drift 1424 V/m
 core conduction current 9.63 A/m^2
 momentum-balance error: core 3.2 %, flank 2.9 %
 flank ambipolar field at collapse 1592 V/m
 flank drift power at collapse 0.0107 eV/ns
 flank ambipolar power: collapse 0.0541, expansion -0.0807, mean -0.0176 eV/ns
 ionization shares: core(7-13 mm) 0.123, edge collapse 0.812, edge expansion 0.065
 share while nearer sheath expands 0.072
 ionization/electron: core 2.89e+04, gap mean 5.05e+04 s^-1
 core ionization per volume 1.09e+19 m^-3 s^-1
 peak gap voltage 45 V
Core field ratio B/A 8.32
Reduced core field, B 246 Td
Displacement/total current, B core 0.112
RF swing of a 19 u negative ion, B 2.08 um
Core ionizations per electron and period: B 0.107, C 0.0021
Core ionization/attachment frequency: B 138.1, C 2.7
Secondary electrons (yield 0.1), ionizations per ion without sheath multiplication: A 0.68, B 0.73
verified
```
